**Divide-and-conquer energy, spectrum and forces for a ring of dimers**

The program assembles the density matrix D of a tight-binding ring from overlapping fragments and compares it with full diagonalization. The strong and weak hoppings are t1 and t2, lam = t2/t1, ell is their decay length, and nb is the number of buffer dimers on each side of a one-dimer core. For nb = 1 and small lam it asserts that the energy error per cell is −t1 lam⁴/32, that the largest eigenvalue of D is 1 + lam²/8, and that the gradient force minus the Hellmann-Feynman force is t1 lam⁴/(2 ell). It also asserts that D is a projector without buffers and exact when every fragment is the whole ring, and that clipping its eigenvalues to [0,1] puts the energy above the exact one while D stays non-idempotent. The response formula for the missing force is compared with finite differences of the energy, on a uniform and on a disordered ring. For t1 = 2 eV, t2 = 1 eV and ell = 0.05 nm, the output shows an energy 2.7 meV per cell below the exact value at the correct electron number, and a force difference of 1.08 eV/nm. The Hellmann-Feynman forces do −1.0 meV of work per cell around a closed loop of bond lengths, whereas with the exact density matrix the work vanishes within numerical error.

## Numerical verification

```python
"""Divide-and-conquer (DC) density matrix of a dimerized tight-binding ring.

Result under test: with partial buffers the assembled matrix D is not
idempotent, its energy 2 Tr(D H) can lie below the exact one at the correct
electron number, and -2 Tr(D dH/dx) is not the negative gradient of that energy.
With one buffer dimer on each side, to leading order in lam = t2/t1:
    E_DC - E_exact = -t1 lam^4 / 32            per cell
    largest eigenvalue of D = 1 + lam^2 / 8
    F_gradient - F_HellmannFeynman = t1 lam^4 / (2 ell)

Symbols: t1, t2  strong (inside a dimer) and weak (between dimers) hopping
         ell     decay length of both hoppings, t ~ exp(-distance/ell)
         x       displacements of the atoms along the ring
         nb      number of buffer dimers on each side of a one-dimer core
         D       density matrix per spin; levels below zero energy are filled
"""
import numpy as np
from scipy.constants import e as elementary_charge

CELLS = 20
SITES = 2 * CELLS
WHOLE = CELLS          # buffer size that makes every fragment the whole ring


def hamiltonian(t1, t2, ell=1.0, x=None):
    x = np.zeros(SITES) if x is None else x
    left, right = x[0::2], x[1::2]
    strong = t1 * np.exp(-(right - left) / ell)
    weak = t2 * np.exp(-(np.roll(left, -1) - right) / ell)
    h = np.zeros((SITES, SITES))
    for i in range(CELLS):
        a, b, a_next = 2 * i, 2 * i + 1, (2 * i + 2) % SITES
        h[a, b] = h[b, a] = -strong[i]
        h[b, a_next] = h[a_next, b] = -weak[i]
    return h


def fragment(cell, nb):
    """Site list and partition weights of the fragment around one core cell."""
    if 2 * nb + 1 >= CELLS:
        cells = np.arange(CELLS)
    else:
        cells = (cell + np.arange(-nb, nb + 1)) % CELLS
    sites = np.column_stack((2 * cells, 2 * cells + 1)).ravel()
    core = (sites // 2 == cell).astype(float)
    return sites, 0.5 * (core[:, None] + core[None, :])


def exact_density(h):
    energies, orbitals = np.linalg.eigh(h)
    filled = orbitals[:, energies < 0]
    return filled @ filled.T


def dc_density(h, nb):
    d = np.zeros_like(h)
    for cell in range(CELLS):
        sites, weight = fragment(cell, nb)
        block = np.ix_(sites, sites)
        d[block] += weight * exact_density(h[block])
    return d


def energy(d, h):
    return 2 * np.sum(d * h)


def dh_right_atom(h, ell):
    """Derivative of h for moving the right atom of cell 0 to the right."""
    dh = np.zeros_like(h)
    dh[0, 1] = dh[1, 0] = -h[0, 1] / ell
    dh[1, 2] = dh[2, 1] = h[1, 2] / ell
    return dh


def response_term(h, dh, nb):
    """Part of the DC energy gradient that comes from the change of D."""
    total = 0.0
    for cell in range(CELLS):
        sites, weight = fragment(cell, nb)
        block = np.ix_(sites, sites)
        eps, c = np.linalg.eigh(h[block])
        occ, vir = c[:, eps < 0], c[:, eps > 0]
        denominator = eps[eps < 0][:, None] - eps[eps > 0][None, :]
        weighted = occ.T @ (weight * h[block]) @ vir
        perturbed = occ.T @ dh[block] @ vir
        total += 4 * np.sum(weighted * perturbed / denominator)
    return total


def numerical_gradient(t1, t2, ell, x, step, density):
    values = []
    for sign in (1, -1):
        moved = x.copy()
        moved[1] += sign * step
        h = hamiltonian(t1, t2, ell, moved)
        values.append(energy(density(h), h))
    return (values[0] - values[1]) / (2 * step)


def loop_work(t1, t2, ell, side, density):
    """Work per cell of Hellmann-Feynman forces around a rectangle of
    bond-length changes (strong, weak), counterclockwise from (0, 0)."""
    nodes, weights = np.polynomial.legendre.leggauss(8)
    corners = [(0, 0), (side, 0), (side, side), (0, side), (0, 0)]
    work = 0.0
    for start, end in zip(corners[:-1], corners[1:]):
        start, end = np.array(start, float), np.array(end, float)
        for node, w in zip(nodes, weights):
            d1, d2 = start + (end - start) * (node + 1) / 2
            s, v = t1 * np.exp(-d1 / ell), t2 * np.exp(-d2 / ell)
            d = density(hamiltonian(s, v))
            slope = np.array([4 * s * d[0, 1], 4 * v * d[1, 2]]) / ell
            work -= w / 2 * slope @ (end - start)
    return work


def one_buffer(h):
    return dc_density(h, 1)


# Sum of singular values of a three-dimer fragment with unequal hoppings
a, b, c, w1, w2 = 1.0, 1.3, 0.8, 0.05, 0.06
matrix = np.array([[a, w1, 0], [0, b, w2], [0, 0, c]])
sv = np.linalg.svd(matrix, compute_uv=False)
s_sum, p_prod = sv.sum(), sv.prod()
q_pair = sv[0] * sv[1] + sv[0] * sv[2] + sv[1] * sv[2]
pairs = [(0, 1), (0, 2), (1, 2)]
minors = sum(np.linalg.det(matrix[np.ix_(r, k)])**2 for r in pairs for k in pairs)
assert abs(s_sum**2 - np.sum(matrix**2) - 2 * q_pair) < 1e-12
assert abs(q_pair**2 - minors - 2 * s_sum * p_prod) < 1e-12
g = b * (a + 2*b + c) / (4 * (a + b)**2 * (b + c)**2 * (a + c))
series = (a + b + c + w1**2 / (2*(a + b)) + w2**2 / (2*(b + c))
          - w1**4 / (8*(a + b)**3) - w2**4 / (8*(b + c)**3) + g * w1**2 * w2**2)
assert abs(s_sum - series) < 2e-9      # sixth-order remainder

# Leading-order laws at small lam, with t1 = ell = 1
lam = 0.05
h = hamiltonian(1.0, lam)
d = one_buffer(h)
e_exact = energy(exact_density(h), h)
assert abs(e_exact / CELLS + 2 * (1 + lam**2/4 + lam**4/64)) < 1e-9
assert abs(2*d[0, 1] - (1 - lam**2/4 + lam**4/32)) < 2e-9
assert abs(2*d[1, 2] - lam/2) < 2e-8
assert abs(2*d[0, 3] - (-lam/2 + lam**3/8)) < 1e-6
small_energy_ratio = (energy(d, h) - e_exact) / CELLS / (-lam**4 / 32)
assert abs(small_energy_ratio - 1) < 0.01
no_buffer_error = (energy(dc_density(h, 0), h) - e_exact) / CELLS
assert abs(no_buffer_error / (lam**2 / 2) - 1) < 0.01
assert abs((np.linalg.eigvalsh(d)[-1] - 1) / (lam**2 / 8) - 1) < 0.02
# The norm has a correction of relative order lam; the remainder is order lam^2
norm_law = lam**2 / 8 * (1 + lam / 2)
assert abs(np.linalg.norm(d @ d - d, 2) / norm_law - 1) < 0.002
small_force_ratio = -response_term(h, dh_right_atom(h, 1.0), 1) / (lam**4 / 2)
assert abs(small_force_ratio - 1) < 0.01
small_work = loop_work(1.0, lam, 1.0, 0.2, one_buffer)
t1_low, t2_low = np.exp(-0.2), lam * np.exp(-0.2)
green = -(lam**4 - t2_low**4) * (t1_low**-3 - 1) / 48
assert abs(small_work / green - 1) < 0.02

# Worked example
t1, t2, ell = 2.0, 1.0, 0.05           # eV, eV, nm
lam = t2 / t1
h = hamiltonian(t1, t2, ell)
d_exact = exact_density(h)
e_exact = energy(d_exact, h)
errors = [1e3 * (energy(dc_density(h, nb), h) - e_exact) / CELLS for nb in range(5)]
assert errors[0] > 0 > errors[1]
assert abs(errors[4]) < 0.1 * abs(errors[1])
assert np.allclose(dc_density(h, WHOLE), d_exact, atol=1e-12)
d0 = dc_density(h, 0)
assert np.allclose(d0 @ d0, d0, atol=1e-12)

d = one_buffer(h)
electrons = 2 * np.trace(d)
assert abs(electrons - SITES) < 1e-10
sites, _ = fragment(0, 1)
fragment_gap = 2 * np.min(np.abs(np.linalg.eigvalsh(h[np.ix_(sites, sites)])))
assert fragment_gap > 0.1
occupations, natural = np.linalg.eigh(d)
outside = int(np.sum((occupations > 1 + 1e-9) | (occupations < -1e-9)))
idempotency_error = np.linalg.norm(d @ d - d, 2)
clipped = (natural * np.clip(occupations, 0, 1)) @ natural.T
clipped_error = 1e3 * (energy(clipped, h) - e_exact) / CELLS
clipped_idempotency = np.linalg.norm(clipped @ clipped - clipped, 2)
assert outside > 0 and clipped_error > 0 and clipped_idempotency > 1e-3
assert abs(2 * np.trace(clipped) - SITES) < 1e-10

# Forces: uniform ring, then a disordered ring as a harder test
rest, step = np.zeros(SITES), 1e-5
dh = dh_right_atom(h, ell)
force_hf = -2 * np.sum(d * dh)
force_response = -response_term(h, dh, 1)
force_gradient = -numerical_gradient(t1, t2, ell, rest, step, one_buffer)
force_exact = -2 * np.sum(d_exact * dh)
force_exact_fd = -numerical_gradient(t1, t2, ell, rest, step, exact_density)
assert abs(force_exact - force_exact_fd) < 1e-4
assert abs(force_gradient - force_hf - force_response) < 1e-4
assert abs(force_gradient - force_hf) > 0.1

rough = np.random.default_rng(3).uniform(-0.005, 0.005, SITES)
h_rough = hamiltonian(t1, t2, ell, rough)
d_rough = one_buffer(h_rough)
dh_rough = dh_right_atom(h_rough, ell)
analytic = 2 * np.sum(d_rough * dh_rough) + response_term(h_rough, dh_rough, 1)
assert abs(analytic - numerical_gradient(t1, t2, ell, rough, step, one_buffer)) < 1e-4
assert abs(2 * np.trace(d_rough) - SITES) < 1e-10

side = 0.01                            # nm
work_dc = 1e3 * loop_work(t1, t2, ell, side, one_buffer)
work_exact = 1e3 * loop_work(t1, t2, ell, side, exact_density)
assert abs(work_exact) < 1e-6 < abs(work_dc)

print(f"dimers in ring: {CELLS}")
print(f"strong hopping t1: {t1:.3f} eV")
print(f"weak hopping t2: {t2:.3f} eV")
print(f"ratio lam = t2/t1: {lam:.3f}")
print(f"decay length ell: {ell:.3f} nm")
print(f"exact energy per cell: {e_exact / CELLS:.6f} eV")
print(f"DC energy per cell, one buffer dimer: {energy(d, h) / CELLS:.6f} eV")
for nb, error in enumerate(errors):
    print(f"DC minus exact per cell, {nb} buffer dimers: {error:+.5f} meV")
print(f"same, 1 buffer dimer, in joule: {errors[1] * 1e-3 * elementary_charge:.4e} J")
print(f"leading-order law -t1 lam^4/32: {-1e3 * t1 * lam**4 / 32:.4f} meV")
print(f"leading-order law, no buffer, t1 lam^2/2: {1e3 * t1 * lam**2 / 2:.2f} meV")
print("The lines below are for one buffer dimer on each side")
print(f"electron number 2 Tr D: {electrons:.8f}")
print(f"gap of the three-dimer fragment: {fragment_gap:.4f} eV")
print(f"strong bond order u0: {2*d[0, 1]:.6f}")
print(f"weak bond order u1: {2*d[1, 2]:.6f}")
print(f"smallest eigenvalue of D: {occupations[0]:.6f}")
print(f"largest eigenvalue of D: {occupations[-1]:.6f}")
print(f"leading-order law 1 + lam^2/8: {1 + lam**2 / 8:.6f}")
print(f"eigenvalues outside [0,1]: {outside} of {SITES}")
print(f"spectral norm of D^2 - D: {idempotency_error:.6f}")
print(f"two-order law (lam^2/8)(1 + lam/2): {lam**2 / 8 * (1 + lam / 2):.6f}")
print(f"clipped D, energy minus exact per cell: {clipped_error:+.4f} meV")
print(f"clipped D, norm of D^2 - D: {clipped_idempotency:.6f}")
print(f"exact force on right atom: {force_exact:.4f} eV/nm")
print(f"DC force from energy gradient: {force_gradient:.4f} eV/nm")
print(f"DC Hellmann-Feynman force: {force_hf:.4f} eV/nm")
print(f"gradient minus Hellmann-Feynman: {force_gradient - force_hf:.4f} eV/nm")
print(f"same from response formula: {force_response:.4f} eV/nm")
print(f"same in piconewton: {force_response * elementary_charge * 1e9 * 1e12:.2f} pN")
print(f"leading-order law t1 lam^4/(2 ell): {t1 * lam**4 / (2 * ell):.4f} eV/nm")
print(f"side of bond-length loop: {side:.3f} nm")
print(f"loop work per cell, DC Hellmann-Feynman: {work_dc:.4f} meV")
print(f"loop work per cell below 1e-6 meV for exact D: {abs(work_exact) < 1e-6}")
print(f"energy error over its law at lam = 0.05: {small_energy_ratio:.5f}")
print(f"force difference over its law at lam = 0.05: {small_force_ratio:.5f}")
print(f"loop work over its law at lam = 0.05: {small_work / green:.5f}")
print("all assertions hold")
```

Output:

```
dimers in ring: 20
strong hopping t1: 2.000 eV
weak hopping t2: 1.000 eV
ratio lam = t2/t1: 0.500
decay length ell: 0.050 nm
exact energy per cell: -4.254178 eV
DC energy per cell, one buffer dimer: -4.256876 eV
DC minus exact per cell, 0 buffer dimers: +254.17762 meV
DC minus exact per cell, 1 buffer dimers: -2.69822 meV
DC minus exact per cell, 2 buffer dimers: -0.68409 meV
DC minus exact per cell, 3 buffer dimers: -0.12988 meV
DC minus exact per cell, 4 buffer dimers: -0.02498 meV
same, 1 buffer dimer, in joule: -4.3230e-22 J
leading-order law -t1 lam^4/32: -3.9062 meV
leading-order law, no buffer, t1 lam^2/2: 250.00 meV
The lines below are for one buffer dimer on each side
electron number 2 Tr D: 40.00000000
gap of the three-dimer fragment: 2.7267 eV
strong bond order u0: 0.939555
weak bond order u1: 0.249327
smallest eigenvalue of D: -0.028446
largest eigenvalue of D: 1.028446
leading-order law 1 + lam^2/8: 1.031250
eigenvalues outside [0,1]: 20 of 40
spectral norm of D^2 - D: 0.036139
two-order law (lam^2/8)(1 + lam/2): 0.039062
clipped D, energy minus exact per cell: +81.3413 meV
clipped D, norm of D^2 - D: 0.036139
exact force on right atom: -64.3909 eV/nm
DC force from energy gradient: -64.1090 eV/nm
DC Hellmann-Feynman force: -65.1913 eV/nm
gradient minus Hellmann-Feynman: 1.0823 eV/nm
same from response formula: 1.0823 eV/nm
same in piconewton: 173.41 pN
leading-order law t1 lam^4/(2 ell): 1.2500 eV/nm
side of bond-length loop: 0.010 nm
loop work per cell, DC Hellmann-Feynman: -1.0120 meV
loop work per cell below 1e-6 meV for exact D: True
energy error over its law at lam = 0.05: 0.99688
force difference over its law at lam = 0.05: 0.99859
loop work over its law at lam = 0.05: 0.99851
all assertions hold
```
